# Why Screening Adds Two Powers of Temperature to Acoustic-Phonon Resistivity in GaAs

In a model GaAs heterojunction at 10 K, electron screening lowers the piezoelectric phonon resistivity from 3.13 to 1.50 ohm, a factor of 2.1. At 0.1 K, with the same electron density, it lowers it from $6.33\times10^{-5}$ to $3.84\times10^{-7}$ ohm, a factor of 165. The electron gas has hardly changed between these temperatures. What has changed is the wavelength of the phonons that scatter it, and a two-dimensional gas screens long waves far better than short ones.

## The model and its bare couplings

Electrons of mass $m$ and areal density $n$ fill one parabolic subband up to the Fermi wavevector $k_F=\sqrt{2\pi n}$. They move in the $xy$ plane, with $z$ along a cube axis of the crystal. The phonons are bulk waves $\mathbf Q=(\mathbf q,q_z)$ with frequency $\omega=sQ$, held in equilibrium, so phonon drag is left out. The algebra uses atomic units, with temperature $T$ measured as an energy.

In a crystal of volume $V$ and mass density $\rho_m$, one phonon has displacement amplitude $u_0=(2\rho_mV\omega)^{-1/2}$ along a unit vector $\boldsymbol\xi$. The deformation potential $\Xi\nabla\cdot\mathbf u$ acts on longitudinal waves and has amplitude $i\Xi Qu_0$. Its square times the volume is

$$w_{DP}=\frac{\Xi^2Q^2}{2\rho_m sQ}=\frac{\Xi^2Q}{2\rho_m s}.$$

The piezoelectric polarization is $P_x=e_{14}(\partial_yu_z+\partial_zu_y)$, and cyclically. With dielectric constant $\kappa$, the condition $\nabla\cdot(-\kappa\nabla\phi+4\pi\mathbf P)=0$ gives $\kappa Q^2\phi=-4\pi i\,\mathbf Q\cdot\mathbf P$. Writing $h=4\pi e_{14}/\kappa$ and $\mathbf g=(Q_yQ_z,Q_zQ_x,Q_xQ_y)$,

$$\phi=2hu_0\frac{\mathbf g\cdot\boldsymbol\xi}{Q^2},\qquad
w_{PZ}=\frac{h^2A}{2\rho_m sQ},\qquad A=\frac{4(\mathbf g\cdot\boldsymbol\xi)^2}{Q^4}.$$

A strain contributes one factor $Q$ to the amplitude, but converting polarization to potential removes it again. Hence $w_{PZ}\propto1/Q$, while $w_{DP}\propto Q$. For longitudinal waves the two amplitudes differ by a factor $i$, so their squares add without a cross term.

The factor $A$ depends on direction alone. For a longitudinal wave $\mathbf g\cdot\boldsymbol\xi=3Q_xQ_yQ_z/Q$, and the azimuthal average of $Q_x^2Q_y^2$ is $q^4/8$. For the two transverse waves together, the sum of $(\mathbf g\cdot\boldsymbol\xi)^2$ is $|\mathbf g|^2$ minus the longitudinal part, and $|\mathbf g|^2$ averages to $q^2q_z^2+q^4/8$. Thus

$$A_L=\frac{9q^4q_z^2}{2Q^6},\qquad
A_T=\frac{4q^2q_z^2+q^4/2}{Q^4}-A_L=\frac{8q^2q_z^4+q^6}{2Q^6}.$$

Fourfold symmetry about $z$ permits this average in the resistivity.

## Resistivity as friction

Let the electrons drift slowly at velocity $\mathbf v$, with occupation $f_{\mathbf k}=f(\varepsilon_k-\mathbf k\cdot\mathbf v)$. Emission takes an electron from $\mathbf k+\mathbf q$ to $\mathbf k$, and absorption reverses this. For $\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}=\omega$, the Fermi functions obey

$$f_{\mathbf k+\mathbf q}(1-f_{\mathbf k})=(f_{\mathbf k}-f_{\mathbf k+\mathbf q})\,N(\omega-\mathbf q\cdot\mathbf v),$$

where $N(\omega)=1/(e^{\omega/T}-1)$. The reverse product has $1+N(\omega-\mathbf q\cdot\mathbf v)$ instead. Weighting emission by $1+N(\omega)$ and absorption by $N(\omega)$, their difference leaves $N(\omega-\mathbf q\cdot\mathbf v)-N(\omega)\simeq(\mathbf q\cdot\mathbf v)(-\partial N/\partial\omega)$. Define

$$\operatorname{Im}\chi_0=2\pi\int\frac{d^2k}{(2\pi)^2}(f_{\mathbf k}-f_{\mathbf k+\mathbf q})\,\delta(\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}-\omega),$$

which includes both spins. The golden rule then gives a net emission proportional to $2w\operatorname{Im}\chi_0$. Each phonon removes momentum $\mathbf q$, and the component along $\mathbf v$ brings the average $q^2/2$. The friction per area is therefore

$$F=v\int\frac{d^3Q}{(2\pi)^3}\,q^2w\,\frac{|I(q_z)|^2}{\epsilon(q)^2}\operatorname{Im}\chi_0\left(-\frac{\partial N}{\partial\omega}\right).$$

Here $I(q_z)$ averages the phonon wave over the layer thickness, and $\epsilon(q)$ divides the amplitude when screening is included. In a steady state $nE=F$, and the current is $nv$, so $\rho=F/(n^2v)$.

For slow phonons and $T$ far below the Fermi energy $E_F$, the occupation difference becomes $\omega\,\delta(\varepsilon_k-E_F)$. With $d^2k=m\,d\varepsilon\,d\varphi$ and $v_F=k_F/m$,

$$\operatorname{Im}\chi_0=\frac{m\omega}{2\pi}\int_0^{2\pi}d\varphi\;\delta\!\left(v_Fq\cos\varphi+\frac{q^2}{2m}\right)
=\frac m\pi\frac{\omega}{v_Fq\sqrt{1-q^2/4k_F^2}}.$$

The delta function has two zeros, each with slope $v_Fq|\sin\varphi|$ and $\cos\varphi=-q/2k_F$. Dropping $\omega$ inside it requires $\omega\ll v_Fq$.

## Counting powers without screening

At low temperature thermal phonons have $Q\sim T/s$, much smaller than $k_F$ and the inverse layer thickness. The square root and $|I|^2$ then tend to one. Put $q=Q\sin\alpha$, $x=sQ/T$ and

$$B(x)=-\omega\frac{\partial N}{\partial\omega}=\frac{xe^x}{(e^x-1)^2}.$$

Since $d^3Q=2\pi Q^2\sin\alpha\,d\alpha\,dQ$ and $n=k_F^2/2\pi$,

$$\rho=K\int_0^\infty dQ\,Q^3B(x)\int_0^\pi d\alpha\,\sin^2\alpha\,\frac{w}{\epsilon^2},\qquad K=\frac{m^2}{\pi k_F^5}.$$

Every factor of $Q$ becomes a factor of $T/s$. The measure $Q^3dQ$ gives $T^4$. Deformation coupling adds one power and gives $T^5$; piezoelectric coupling removes one and gives $T^3$.

The coefficients need

$$\int_0^\infty\frac{x^pe^x}{(e^x-1)^2}dx=\sum_{j=1}^{\infty}j\int_0^\infty x^pe^{-jx}dx=p!\,\zeta(p),$$

and $J_r=\int_0^\pi\sin^r\alpha\,d\alpha$. Integration by parts gives $J_r=(r-1)J_{r-2}/r$, so $J_2,J_4,J_6,J_8,J_{10}$ are $\pi$ times $1/2,3/8,5/16,35/128,63/256$. Hence

$$\rho_{DP}^{bare}=\frac{K\Xi^2}{2\rho_m s_L}\frac\pi2\,5!\zeta(5)\left(\frac T{s_L}\right)^5,$$

$$\rho_{PZ}^{bare}=\frac{Kh^2}{2\rho_m}\,3!\zeta(3)\sum_{j=L,T}\frac{a_j}{s_j}\left(\frac T{s_j}\right)^3.$$

The angular weights are $a_L=\frac92(J_6-J_8)=45\pi/256$ and $a_T=4(J_4-2J_6+J_8)+\frac12J_8=59\pi/256$.

## What the electrons do to a long wave

Let $U_b$ be the bare phonon energy, averaged over the layer, and $U$ the energy the electrons feel after they have rearranged. A static potential produces the density change $\delta n=-\chi_0U$. At $T=0$,

$$\chi_0=\frac1{\pi^2}\int_0^{k_F}k\,dk\;\mathrm P\!\!\int_0^{2\pi}\frac{d\varphi}{q^2/2m+(kq/m)\cos\varphi}.$$

The principal-value angular integral vanishes for $k>q/2$. For $k<q/2$ it equals $2\pi m/(q\sqrt{q^2/4-k^2})$. When $q<2k_F$ the remaining integral is

$$\chi_0=\frac{2m}{\pi q}\int_0^{q/2}\frac{k\,dk}{\sqrt{q^2/4-k^2}}=\frac m\pi .$$

The response to a given total potential therefore does not weaken at long wavelength. The Coulomb energy of the displaced charge grows there. For a thin layer,

$$v(q)=\int_{-\infty}^{\infty}\frac{dq_z}{2\pi}\frac{4\pi}{\kappa(q^2+q_z^2)}=\frac{2\pi}{\kappa q}.$$

In linear mean field, $U=U_b+v\,\delta n=U_b-v\chi_0U$. Solving for $U$,

$$U=\frac{U_b}{\epsilon(q)},\qquad \epsilon(q)=1+\frac{q_s}{q},\qquad q_s=\frac{2m}{\kappa}.$$

For $q\ll q_s$ the amplitude is reduced to $q/q_s$ of its bare value, and the scattering probability to $q^2/q_s^2$. Since $q=Q\sin\alpha$ and $Q\sim T/s$, this inserts two more powers of temperature. It makes no difference whether the bare energy came from dilatation or from a piezoelectric field, because the electrons respond to its energy. The relevant wavevector is $q$, not $Q$: charge confined to the layer can compensate only the variation along it.

The factor $Q^2\sin^2\alpha/q_s^2$ changes the limits to

$$\rho_{DP}^{scr}=\frac{K\Xi^2}{2\rho_m s_Lq_s^2}\frac{3\pi}8\,7!\zeta(7)\left(\frac T{s_L}\right)^7,$$

$$\rho_{PZ}^{scr}=\frac{Kh^2}{2\rho_mq_s^2}\,5!\zeta(5)\sum_{j=L,T}\frac{b_j}{s_j}\left(\frac T{s_j}\right)^5,$$

with $b_L=\frac92(J_8-J_{10})=63\pi/512$ and $b_T=4(J_6-2J_8+J_{10})+\frac12J_{10}=87\pi/512$.

A metal gate at distance $d$ shows what the factor $1/q$ is responsible for. Its image charge changes the interaction to $(2\pi/\kappa q)(1-e^{-2qd})$, which tends to the finite value $4\pi d/\kappa$. Then $\epsilon\to1+2q_sd$, a constant. If the bulk phonons are kept unchanged, deformation scattering returns to $T^5$, with a reduced coefficient. For $d=100$ nm and the parameters below, numerical integration gives a local exponent of 5.03 at 0.001 K, but about 5.75 at 0.03 K and 6.7 at 0.1 K; these two values move by up to 0.05 depending on how the layer thickness is treated in the image term. The return to $T^5$ requires $qd\ll1$ for the phonons that matter, and so very low temperatures for a gate this far away. This argument does not carry over to piezoelectric coupling, whose bare potential is also altered by the metal.

## A GaAs heterojunction

The example uses rough typical GaAs values: $m=0.067$, $\kappa=12.9$, density 5.3 g/cm³, longitudinal and transverse sound speeds 5200 and 3000 m/s, $\Xi=8$ eV and $h=1.4$ V/nm. The chosen electron density is $3\times10^{11}$ cm⁻², or 0.003 nm⁻². Thus $k_F=\sqrt{2\pi(0.003)}=0.137$ nm⁻¹. With the Bohr radius 0.0529 nm, $q_s=2(0.067)/(12.9\times0.0529)=0.196$ nm⁻¹.

The layer density is $b^3z^2e^{-bz}/2$, with mean depth $3/b=10$ nm. Its Fourier transform gives $|I|^2=(1+q_z^2/b^2)^{-3}$. Thickness also softens the Coulomb interaction, so that $\epsilon=1+q_sH(q)/q$, where $H$ is the average of $e^{-q|z-z'|}$ over two electrons in the layer. Gauss–Legendre integration of the friction formula, retaining $H$, $|I|^2$, the square root and the limit $q\le2k_F$, gives these local exponents $d\ln\rho/d\ln T$:

| $T$ (K) | PZ bare | PZ screened | DP bare | DP screened |
|---|---|---|---|---|
| 0.1 | 3.00 | 4.98 | 5.00 | 7.00 |
| 0.3 | 2.99 | 4.78 | 4.99 | 6.85 |
| 1 | 2.86 | 3.74 | 5.09 | 6.28 |
| 3 | 1.57 | 1.69 | 2.60 | 2.71 |
| 10 | 1.07 | 1.08 | 1.21 | 1.22 |

These values use the zero-temperature screening response. At 10 K thermal smearing weakens screening near $2k_F$. Including it, with the finite-temperature electron response, raises the screened piezoelectric resistivity by about 2% and the two screened exponents to 1.10 and 1.26.

The screened powers need lower temperatures than a comparison of $T$ with $s q_s$ suggests. For deformation coupling, the ratio of the limiting laws is

$$\frac{\rho_{DP}^{scr}}{\rho_{DP}^{bare}}=\frac34\,\frac{7!\zeta(7)}{5!\zeta(5)}\left(\frac{T}{s_Lq_s}\right)^2\simeq30.6\left(\frac{T}{7.80\ \mathrm K}\right)^2.$$

The large coefficient arises because momentum loss favours phonons with $x$ well above one. The ratio would reach one at $7.80/\sqrt{30.6}=1.4$ K, where the strong-screening approximation must already have failed.

For piezoelectric coupling the screened limit is $0.0377\,T^5$ ohm, with $T$ in kelvin. At 0.1 K it gives $3.77\times10^{-7}$ ohm, against $3.84\times10^{-7}$ from the full integral. The small excess comes from layer thickness. To first order $H=1-q\langle|z-z'|\rangle$. With $t=bz$, the probability of lying beyond $z$ is $G=e^{-t}(1+t+t^2/2)$, and

$$\langle|z-z'|\rangle=\frac2b\int_0^\infty(G-G^2)\,dt=\frac2b\left(3-\frac{33}{16}\right)=\frac{15}{8b}.$$

Relative to $q^2/q_s^2$, the screening factor is $(H+q/q_s)^{-2}\simeq1+2q(15/8b-1/q_s)$. The bracket is $6.25-5.09=1.16$ nm, which is positive, so thickness weakens screening slightly more than the neglected 1 in $\epsilon$ strengthens it. Higher orders in $q$ already oppose this rise at 0.1 K, where the local exponent is slightly below 5. At 1 K the expansion no longer serves: the full result is 0.0184 ohm, about half the limiting law. Most of this reduction comes from the screening factor. Using the full $1/\epsilon^2$ as the only correction to the limiting law gives 0.48 of it; keeping $q^2/q_s^2$ and restoring the square root, the cutoff and $|I|^2$ gives 0.95. The bare piezoelectric result is still within 2% of its own law at 1 K, but only through a cancellation: the square root with its cutoff would raise it by 19%, and $|I|^2$ offsets this.

The bare deformation exponent of 5.09 at 1 K has another origin. The factor $1/\sqrt{1-q^2/4k_F^2}$ exceeds one and grows as phonons approach $2k_F$; no other factor in that bare integral can raise it above the limiting law. At still higher temperature the cutoff at $2k_F$ limits $q$ and the factor $|I|^2$ limits $q_z$. Then $B(x)\to1/x$ for all phonons that matter, and for a degenerate gas with fixed screening the resistivity approaches a linear law. Thermal changes in the electron response spoil this simple limit: including them at 40 K gives screened exponents of 0.96 for piezoelectric and 1.19 for deformation coupling.

## What this means for a real sample

At 1 K the screened piezoelectric and deformation parts are 0.0184 and 0.0016 ohm. For the drifted distribution, their sum corresponds to a phonon-limited mobility of $1.0\times10^9$ cm²/Vs. In this elastically isotropic model, piezoelectric coupling supplies 92% of the phonon resistivity. This figure depends on $\Xi$, which is not well fixed for GaAs and enters squared; with 12 eV in place of 8 eV it would be 84%. Its share grows on cooling, because the $T^7$ part vanishes faster, so the combined low-temperature law is $T^5$. An assumed impurity mobility of $10^7$ cm²/Vs, representative of a high-quality heterojunction, gives 2.08 ohm. The phonon contribution must then be found from a temperature-dependent change of about 1%.

The friction formula suits that situation if impurity relaxation is independent of energy. Let $P$ be the symmetric collision operator and $X$ the driving term, so that $1/\rho\propto X\cdot P^{-1}X$. Adding a weak phonon operator $\delta P$ to the impurity operator $P_i$ changes $\rho$ in proportion to $(P_i^{-1}X)\cdot\delta P(P_i^{-1}X)$, and $P_i^{-1}X$ is the drifted distribution. Without impurities the distribution can adjust to the phonons. Solving the linearized Boltzmann equation on an energy grid then gives 0.999 of the friction result at 0.05 K, 0.90 at 0.5 K, 0.76 at 1 K and about 0.90 again at 4 K.

Other approximations change the coefficient as much or more. At 1 K, a Hubbard local-field correction, which multiplies $v$ by $1-q/(2\sqrt{q^2+k_F^2})$, raises the total phonon resistivity by 31% relative to mean field. Lowering all sound speeds by 10%, with everything else fixed, raises it by 67%. Elastic anisotropy is also a serious quantitative omission. With cubic elastic constants $C_{11},C_{12},C_{44}$ of 118.8, 53.8 and 59.4 GPa, the screened low-temperature coefficients become 0.67 times the present value for piezoelectric coupling and 2.7 times for deformation coupling. At 1 K the same constants lower the piezoelectric share from 92% to 83% and raise the phonon-limited mobility to $1.3\times10^9$ cm²/Vs. None of these corrections changes the limiting powers: the Hubbard factor tends to one as $q\to0$, and the sound speeds do not depend on the length of $\mathbf Q$.

The static response is well justified, since $s_L/v_F$ is about 0.02. Bulk phonons are less secure. For transverse waves at 0.1 K, $T/s_T$ is 0.0044 nm⁻¹, so a free surface 100 nm away lies within a thermal wavelength. Its effect on the strain is not included here. The calculated $T^5$ and $T^7$ laws thus belong to a clean, ungated layer in bulk-like surroundings, at temperatures up to about 0.3 K for this density and layer thickness. There both resistivities of the isotropic model are still within 9% of their limiting laws; with the cubic constants the deformation part falls 12% below its law. The range also relies on the near cancellation between $15/8b$ and $1/q_s$: with $H=1$ the piezoelectric part is already 19% below its law at 0.1 K.
